**Counting conduction valleys in Ge, Si and GaAs**

The program shows that opposite L points of an fcc crystal are one wave vector, so germanium has g = 4 conduction valleys, against 6 for silicon and 1 for GaAs. The density-of-states mass is m_dos = g^(2/3)(m_l m_t²)^(1/3), where m_l and m_t are the longitudinal and transverse masses of one valley. It asserts the star sizes generated from the point-group matrices, and the agreement of Bloch phases at L and −L on lattice sites. It diagonalizes a periodic 216-cell crystal in real space and asserts a fourfold lowest level for the germanium-like model and a single one for the GaAs-like model. Counting states in a full reciprocal cell of three model bands gives 6.038, 4.014 and 1.003 valleys for Si, Ge and GaAs, each asserted to lie within 4 % of the star size. With rough input masses the output gives m_dos = 1.06, 0.547 and 0.067 electron masses. Assigning eight valleys to germanium doubles its effective density of states and shifts the Fermi level by −17.9 meV at 300 K and a fixed density of 10¹⁵ cm⁻³. The last lines size neglected effects from rough inputs.

## Numerical verification

```python
"""
Result under test: in an fcc crystal the conduction minima at L form a star of
FOUR wave vectors, not eight, since L and -L differ by a reciprocal vector.
The Delta star has six arms and Gamma one. The density-of-states mass is
    m_dos = g**(2/3) * (m_l * m_t**2)**(1/3)
g: number of valleys; m_l, m_t: longitudinal and transverse masses (units m_e).
Wave vectors are in units 2*pi/a, a being the cubic lattice constant.
The three band functions are models with prescribed minima and masses.
Masses, gaps, valley offsets and nonparabolicities are rough typical inputs.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

DIRECT = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2.0   # units a
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
assert np.allclose(DIRECT @ RECIP.T, np.eye(3))
K_DELTA = 0.85
POINTS = {"L": np.array([0.5, 0.5, 0.5]), "Delta": np.array([K_DELTA, 0, 0]),
          "X": np.array([1.0, 0, 0]), "Gamma": np.zeros(3)}
MATERIALS = {
    "Si": dict(a=5.43e-10, ml=0.92, mt=0.19, point="Delta", probe=0.004),
    "Ge": dict(a=5.66e-10, ml=1.60, mt=0.08, point="L", probe=0.010),
    "GaAs": dict(a=5.65e-10, ml=0.067, mt=0.067, point="Gamma", probe=0.030)}

# ---------- stars from the point-group matrices ----------
full_group, zincblende_group = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        op = np.diag(signs) @ np.eye(3)[list(perm)]
        full_group.append(op)
        if np.prod(signs) == 1:
            zincblende_group.append(op)


def star(k, group):
    """Return the number of Cartesian images and of classes modulo G."""
    images = np.array([op @ k for op in group])
    cartesian = {tuple(v) for v in np.round(images, 8)}
    fractions = np.round((images @ DIRECT.T) % 1.0, 8) % 1.0
    return len(cartesian), len({tuple(v) for v in fractions})


def little_group_order(k):
    shifts = np.array([(op @ k - k) @ DIRECT.T for op in full_group])
    return int(np.sum(np.all(np.abs(shifts - np.round(shifts)) < 1e-9, axis=1)))


print("Stars: Cartesian images, distinct k, little-group order")
star_size = {}
for name, k in POINTS.items():
    images, distinct = star(k, full_group)
    order = little_group_order(k)
    assert distinct * order == len(full_group)
    assert star(k, zincblende_group)[1] == distinct
    star_size[name] = distinct
    print(f"  {name:5s}: {images}, {distinct}, {order}")
assert star_size == {"L": 4, "Delta": 6, "X": 3, "Gamma": 1}

# ---------- Bloch phases on actual lattice sites ----------
N_SIDE = 6
cells = np.array(list(itertools.product(range(N_SIDE), repeat=3)))
sites = cells @ DIRECT


def phase_difference(k):
    phase = np.exp(2j * np.pi * sites @ k)
    return np.max(np.abs(phase - phase.conj()))


diff_L = phase_difference(POINTS["L"])
diff_D = phase_difference(POINTS["Delta"])
assert diff_L < 1e-10 and diff_D > 0.1
print(f"Largest Bloch phase difference, L and -L: {diff_L:.1e}")
print(f"Largest Bloch phase difference, Delta and -Delta: {diff_D:.2f}")


# ---------- model bands with prescribed minima and masses ----------
def make_band(mat):
    scale = sc.hbar**2 / (sc.m_e * mat["a"]**2 * sc.e)
    el, et = scale / mat["ml"], scale / mat["mt"]             # eV
    if mat["point"] == "L":
        A, B = (el + 2 * et) / 3, (el - et) / 3
        mat["hop"] = (3 * A, B, A / 2)
    elif mat["point"] == "Gamma":
        gamma = 2 * el
        mat["hop"] = (3 * gamma, -gamma / 4, 0.0)
    else:
        C0 = np.cos(np.pi * K_DELTA)
        beta = el / (2 * (1 - C0**2))
        alpha = 4 * et / (1 - C0)**2
        p0 = 1 + 2 * C0

    def band(k):
        x, y, z = np.moveaxis(np.cos(np.pi * k), -1, 0)
        xy, yz, zx = x * y, y * z, z * x
        p = xy + yz + zx
        if mat["point"] == "L":
            return 2 * A * (x * x + y * y + z * z) + 4 * B * p
        if mat["point"] == "Gamma":
            return gamma * (3 - p)
        return beta * (p - p0)**2 + alpha * (1 - xy) * (1 - yz) * (1 - zx)
    return band


def masses_from_hessian(band, k0, a):
    h, unit = 1e-3, np.eye(3)
    hess = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            u, v = h * unit[i], h * unit[j]
            hess[i, j] = (band(k0 + u + v) - band(k0 + u - v)
                          - band(k0 - u + v) + band(k0 - u - v)) / (4 * h * h)
    curvature = np.linalg.eigvalsh(hess) * sc.e * (a / (2 * np.pi))**2
    return np.sort(sc.hbar**2 / curvature / sc.m_e)


def lowest_multiplicity(hop):
    """Diagonalize a finite periodic crystal in real space."""
    onsite, first, second = hop
    H = onsite * np.eye(len(cells))
    vectors = []
    for v in itertools.product((-1, 0, 1), repeat=3):
        if np.count_nonzero(v) == 2:
            vectors.append((np.array(v) / 2, first))
        if np.count_nonzero(v) == 1:
            vectors.append((np.array(v, float), second))
    for R, amplitude in vectors:
        step = np.rint(R @ np.linalg.inv(DIRECT)).astype(int)
        target = (cells + step) % N_SIDE
        index = (target[:, 0] * N_SIDE + target[:, 1]) * N_SIDE + target[:, 2]
        H[index, np.arange(len(cells))] += amplitude
    assert np.allclose(H, H.T)
    levels = np.linalg.eigvalsh(H)
    assert abs(levels[0]) < 1e-8
    return int(np.sum(levels - levels[0] < 1e-7))


def valley_k_volume(energy_eV, mat):
    """k-space volume of one ellipsoid, in 1/m^3."""
    return (4 * np.pi / 3 * (2 * sc.m_e * energy_eV * sc.e / sc.hbar**2)**1.5
            * np.sqrt(mat["ml"] * mat["mt"]**2))


def count_states(band, probe, coarse=60, fine=16, cut=0.3):
    """Count mesh points below probe in one primitive reciprocal cell."""
    grid = (np.arange(coarse) + 0.5) / coarse
    centres = np.stack(np.meshgrid(grid, grid, grid, indexing="ij"), -1)
    centres = centres.reshape(-1, 3)
    energies = band(centres @ RECIP)
    keep = energies < cut
    centres, energies = centres[keep] @ RECIP, energies[keep]
    offset = ((np.arange(fine) + 0.5) / fine - 0.5) / coarse
    used, hits = np.zeros(len(centres), bool), []
    for first in offset:
        shifts = np.array([(first, s, t) for s in offset for t in offset])
        k = centres[:, None, :] + (shifts @ RECIP)[None, :, :]
        below = band(k) < probe
        used |= below.any(axis=1)
        hits.append(k[below])
    # Cells holding counted points must lie well inside the preselection.
    assert energies[used].max() < 0.8 * cut
    hits = np.concatenate(hits)
    return len(hits) / (coarse * fine)**3, hits


print("State count over one primitive reciprocal cell")
rng = np.random.default_rng(4)
for name, mat in MATERIALS.items():
    band = make_band(mat)
    k_random = rng.uniform(-1, 1, (40, 3))
    for G in RECIP:
        assert np.allclose(band(k_random), band(k_random + G), atol=1e-9)
    for op in full_group:
        assert np.allclose(band(k_random), band(k_random @ op.T), atol=1e-9)
        found = masses_from_hessian(band, op @ POINTS[mat["point"]], mat["a"])
        wanted = np.sort([mat["ml"], mat["mt"], mat["mt"]])
        assert np.allclose(found, wanted, rtol=1e-3)
    fraction, hits = count_states(band, mat["probe"])
    cell_volume = 4 * (2 * np.pi / mat["a"])**3
    counted = fraction * cell_volume / valley_k_volume(mat["probe"], mat)
    mat["g"] = star_size[mat["point"]]
    # Allowance: finite mesh and the weak nonparabolicity of the model band.
    assert abs(counted / mat["g"] - 1) < 0.04
    print(f"  {name}: below {1e3*mat['probe']:.0f} meV, valleys = {counted:.3f}")
    if name == "Ge":
        G_list = np.array(list(itertools.product(range(-1, 3), repeat=3))) @ RECIP
        distance = ((hits[:, None, :] - G_list[None, :, :])**2).sum(-1)
        folded = hits - G_list[np.argmin(distance, axis=1)]
        octant = (folded > 0) @ np.array([1, 2, 4])
        pieces = np.bincount(octant, minlength=8) / len(hits) * counted
        assert len(pieces) == 8 and np.all(np.abs(pieces / 0.5 - 1) < 0.08)

print(f"Ge pieces in first zone: {len(pieces)}, each {pieces.min():.3f} to "
      f"{pieces.max():.3f} valley")
mult_Ge = lowest_multiplicity(MATERIALS["Ge"]["hop"])
mult_GaAs = lowest_multiplicity(MATERIALS["GaAs"]["hop"])
assert mult_Ge == 4 and mult_GaAs == 1
print(f"Finite crystal of {len(cells)} cells, lowest-level multiplicity "
      f"(no spin): Ge {mult_Ge}, GaAs {mult_GaAs}")


# ---------- density-of-states masses and thermal densities ----------
def dos_mass(mat, g):
    return g**(2 / 3) * (mat["ml"] * mat["mt"]**2)**(1 / 3)


def effective_density(mass, T):
    """Conduction-band effective density of states in cm^-3."""
    return 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 / 1e6


def reduced_fermi_level(filling):
    def excess(eta):
        value = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 60, limit=200)[0]
        return 2 / np.sqrt(np.pi) * value - filling
    return brentq(excess, -20, 15)


T = 300.0
kT = sc.k * T / sc.e
print(f"Temperature {T:.0f} K, kT = {1e3*kT:.2f} meV")
print("Rough input masses and results (masses in m_e, Nc in cm^-3)")
for name, mat in MATERIALS.items():
    mat["single"], mat["mdos"] = dos_mass(mat, 1), dos_mass(mat, mat["g"])
    mat["Nc"] = effective_density(mat["mdos"], T)
    thermal = quad(lambda x: 2 * mat["g"] * valley_k_volume(x * kT, mat)
                   / (2 * np.pi)**3 * np.exp(-x), 0, 60, limit=200)[0] / 1e6
    assert abs(thermal / mat["Nc"] - 1) < 1e-6
    print(f"  {name}: a={1e9*mat['a']:.3f} nm, ml={mat['ml']:.3f}, "
          f"mt={mat['mt']:.3f}, g={mat['g']}")
    print(f"    one valley {mat['single']:.4f}, m_dos {mat['mdos']:.4f}, "
          f"Nc {mat['Nc']:.3e}")

ge = MATERIALS["Ge"]
wrong_mass = dos_mass(ge, 8)
wrong_Nc = effective_density(wrong_mass, T)
density = 1e15
shift = kT * (reduced_fermi_level(density / wrong_Nc)
              - reduced_fermi_level(density / ge["Nc"]))
assert abs(shift + kT * np.log(2)) < 1e-5
print(f"Ge with eight valleys: m_dos {wrong_mass:.4f} m_e, Nc {wrong_Nc:.3e} cm^-3")
print(f"  mass ratio {wrong_mass/ge['mdos']:.4f}, Nc ratio {wrong_Nc/ge['Nc']:.4f}, "
      f"n_i ratio {np.sqrt(wrong_Nc/ge['Nc']):.4f}")
print(f"  Fermi-level error at n={density:.0e} cm^-3: {1e3*shift:.2f} meV")


# ---------- sizes of neglected effects, from rough inputs ----------
def nonparabolic_factor(s):
    """Nc factor for E(1+alpha E) = parabolic energy, with s = alpha*kT."""
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x * (1 + s * x)) * (1 + 2 * s * x) * np.exp(-x),
        0, 60, limit=200)[0]


assert abs((nonparabolic_factor(1e-4) - 1) / 1e-4 - 15 / 4) < 0.01
# alpha (1/eV), higher valley: offset (eV) and mass donor, direct gap cold/warm (eV)
ROUGH = {"Si": (0.5, 1.0, "Ge", 4.0, 3.9), "Ge": (0.3, 0.18, "Si", 2.2, 2.1),
         "GaAs": (0.6, 0.3, "Ge", 1.5, 1.4)}
n_doped = 1e17
print("Neglected effects, rough inputs; pairs are for 300 K / 400 K")
for name, (alpha, offset_eV, donor, cold, warm) in ROUGH.items():
    mat = MATERIALS[name]
    nonpar, upper = [], []
    for temp in (300.0, 400.0):
        thermal_eV = sc.k * temp / sc.e
        nonpar.append(100 * (nonparabolic_factor(alpha * thermal_eV) - 1))
        upper.append(100 * (MATERIALS[donor]["mdos"] / mat["mdos"])**1.5
                     * np.exp(-offset_eV / thermal_eV))
    filling = n_doped / mat["Nc"]
    degenerate = 1e3 * kT * (reduced_fermi_level(filling) - np.log(filling))
    power = 1.5 if name == "GaAs" else 1.0
    warming = 100 * ((warm / cold)**power - 1)
    print(f"  {name}: alpha={alpha} /eV, nonparabolic Nc "
          f"+{nonpar[0]:.1f} / +{nonpar[1]:.1f} %")
    print(f"    valleys {offset_eV} eV higher: {upper[0]:.1e} / {upper[1]:.1e} %")
    print(f"    Fermi statistics at {n_doped:.0e} cm^-3: {degenerate:+.3f} meV")
    print(f"    direct gap {cold} to {warm} eV on warming: Nc {warming:+.1f} %")

print("PASS")
```

It prints:

```
Stars: Cartesian images, distinct k, little-group order
  L    : 8, 4, 12
  Delta: 6, 6, 8
  X    : 6, 3, 16
  Gamma: 1, 1, 48
Largest Bloch phase difference, L and -L: 1.1e-14
Largest Bloch phase difference, Delta and -Delta: 2.00
State count over one primitive reciprocal cell
  Si: below 4 meV, valleys = 6.038
  Ge: below 10 meV, valleys = 4.014
  GaAs: below 30 meV, valleys = 1.003
Ge pieces in first zone: 8, each 0.502 to 0.502 valley
Finite crystal of 216 cells, lowest-level multiplicity (no spin): Ge 4, GaAs 1
Temperature 300 K, kT = 25.85 meV
Rough input masses and results (masses in m_e, Nc in cm^-3)
  Si: a=0.543 nm, ml=0.920, mt=0.190, g=6
    one valley 0.3214, m_dos 1.0614, Nc 2.744e+19
  Ge: a=0.566 nm, ml=1.600, mt=0.080, g=4
    one valley 0.2172, m_dos 0.5472, Nc 1.016e+19
  GaAs: a=0.565 nm, ml=0.067, mt=0.067, g=1
    one valley 0.0670, m_dos 0.0670, Nc 4.352e+17
Ge with eight valleys: m_dos 0.8686 m_e, Nc 2.031e+19 cm^-3
  mass ratio 1.5874, Nc ratio 2.0000, n_i ratio 1.4142
  Fermi-level error at n=1e+15 cm^-3: -17.92 meV
Neglected effects, rough inputs; pairs are for 300 K / 400 K
  Si: alpha=0.5 /eV, nonparabolic Nc +4.9 / +6.6 %
    valleys 1.0 eV higher: 5.9e-16 / 9.3e-12 %
    Fermi statistics at 1e+17 cm^-3: +0.033 meV
    direct gap 4.0 to 3.9 eV on warming: Nc -2.5 %
  Ge: alpha=0.3 /eV, nonparabolic Nc +2.9 / +3.9 %
    valleys 0.18 eV higher: 2.6e-01 / 1.5e+00 %
    Fermi statistics at 1e+17 cm^-3: +0.090 meV
    direct gap 2.2 to 2.1 eV on warming: Nc -4.5 %
  GaAs: alpha=0.6 /eV, nonparabolic Nc +5.9 / +7.9 %
    valleys 0.3 eV higher: 2.1e-02 / 3.9e-01 %
    Fermi statistics at 1e+17 cm^-3: +2.094 meV
    direct gap 1.5 to 1.4 eV on warming: Nc -9.8 %
PASS
```
